# Donor Sheet Density for Gunn Domains and Stable Amplification in GaAs: a numerical check

```python
"""Kroemer's nL criterion for a layer with falling drift velocity v(F).

Result under test: space charge gains G = 4 pi nL |dv/dF| / (kappa v)
e-foldings per transit (atomic units). G = 1 is the time-comparison estimate.
With fixed cathode field, fixed voltage and no diffusion, the uniform state is
unstable for G > Gc, where -Gc is the real part of the rightmost nonzero root
of q - 1 + exp(-q) = 0. For 0 < G < Gc it is a stable amplifier.

F: force on an electron (eV/A), v: drift velocity (A/ps), nL: donors per area
(1/A^2), kappa: relative permittivity, L: length (A). The velocity parameters
are round values representing GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, newton

kappa = 12.9
low_mobility = 8.0e7       # A^2/(eV ps)
v_sat = 1000.0             # A/ps
F_scale = 4.0e-5           # eV/A
length = 5.0e5             # A
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV A
gauss = 4 * np.pi * coulomb / kappa                        # eV A
TO_CM2 = 1e16              # 1/A^2 to 1/cm^2


def velocity(F):
    y = (F / F_scale)**2
    y = y * y
    return (low_mobility * F + v_sat * y) / (1 + y)


def slope(F):
    y = (F / F_scale)**4
    return (low_mobility * (1 - 3*y) + 4*v_sat*y/F) / (1 + y)**2


def efoldings(sheet, F):
    return -gauss * sheet * slope(F) / velocity(F)


def kroemer_sheet(F):
    return velocity(F) / (gauss * -slope(F))


def shape(q):
    """Impedance times area divided by gauss L^2 / v."""
    return (q - 1 + np.exp(-q)) / q**2


def shape_from_ode(q):
    """Integrate the linear field response and its voltage directly."""
    sol = solve_ivp(lambda x, y: [1 - q*y[0], y[0]], (0, 1),
                    np.array([0j, 0j]), method="DOP853",
                    rtol=1e-10, atol=1e-13)
    return sol.y[1, -1]


def simulate(sheet, bias, start, transits):
    """Nonlinear upwind solution; x in units L, time in units L/v(bias)."""
    cells = len(start)
    dt = 0.2 / cells
    v0 = velocity(bias)
    field = np.empty(cells + 1)
    field[0] = bias
    field[1:] = start
    log = []
    for step in range(int(round(transits / dt))):
        inner = field[1:]
        loss = velocity(inner) / v0 * (
            gauss * sheet + cells * (inner - field[:-1]))
        drive = loss.mean()            # keeps the voltage constant
        field[1:] = inner + dt * (drive - loss)
        if step % 50 == 0:
            log.append((step * dt, np.max(np.abs(field/bias - 1)),
                        drive / (gauss * sheet),
                        np.argmax(field) / cells, field.max()))
    return field, np.array(log)


# Velocity slope against finite differences.
for F in (2e-5, 5e-5, 1.2e-4):
    h = 1e-4 * F
    numeric = (velocity(F + h) - velocity(F - h)) / (2*h)
    assert abs(numeric / slope(F) - 1) < 1e-5

# Hartree atomic units against the SI form of the same physical estimate.
bias = 5.0e-5
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
time_au = const.hbar / hartree
v_si = velocity(bias) * 100.0                    # m/s
mu_si = -slope(bias) * 1e-8                      # m^2/(V s)
v_au = v_si * time_au / bohr
mu_au = mu_si / const.e * hartree * time_au / bohr**2
sheet_au = kappa * v_au / (4*np.pi*mu_au) / (bohr*1e10)**2
sheet_si = kappa*const.epsilon_0*v_si/(const.e*mu_si) * 1e-20
assert abs(sheet_au / sheet_si - 1) < 1e-6
assert abs(kroemer_sheet(bias) / sheet_si - 1) < 1e-6

# Rightmost mode: root of the impedance against a spectral operator.
root = newton(lambda q: q - 1 + np.exp(-q), -2 + 7.5j,
              fprime=lambda q: 1 - np.exp(-q), tol=1e-13)
G_crit = -root.real
order = 40
k = np.arange(order + 1)
z = np.cos(np.pi * k / order)
c = np.ones(order + 1)
c[[0, -1]] = 2
c *= (-1.0)**k
diff = np.outer(c, 1/c) / (z[:, None] - z[None, :] + np.eye(order + 1))
diff -= np.diag(diff.sum(axis=1))
operator = -2 * diff[:-1, :-1]    # x = (z+1)/2; cathode node removed
operator[:, 0] += 1               # constant-voltage current feedback
modes = np.linalg.eigvals(operator)
# The zero mode changes the voltage and is not an allowed perturbation.
modes = modes[(np.abs(modes) > 0.1) & (np.abs(modes) < 25)]
assert np.min(np.abs(modes - root)) < 1e-6
assert abs(modes.real.max() - root.real) < 1e-6

# Impedance and signs of the resistance by direct integration.
sheet_low, sheet_near, sheet_high = 9e-6, 1.3e-5, 3e-5
G_low = efoldings(sheet_low, bias)
for q in (-G_low + 0j, -G_low + 2j*np.pi, -0.5 + 4j):
    assert abs(shape_from_ode(q) - shape(q)) < 1e-7
static_factor = shape_from_ode(-G_low + 0j).real
transit_factor = shape_from_ode(-G_low + 2j*np.pi).real
assert static_factor > 0 and transit_factor < 0
small = 0.01
small_factor = shape_from_ode(-small + 2j*np.pi).real
assert abs(small_factor / (-small/(2*np.pi**2)) - 1) < 0.01


def resistance(theta):
    return shape(-G_low + 1j*theta).real


band = [brentq(resistance, np.pi, 2*np.pi) / (2*np.pi),
        brentq(resistance, 2*np.pi, 3*np.pi) / (2*np.pi)]

# Growth of one small moving charge layer in the nonlinear solver.
cells = 200
x = np.arange(1, cells + 1) / cells
layer = np.tanh((x - 0.4) / 0.02)
layer -= layer.mean()
start = bias * (1 + 1e-5 * layer)
left, right = int(0.4*cells), int(0.9*cells)
before = 2e-5 * bias      # difference between the two initial plateaus
final, _ = simulate(sheet_high, bias, start, 0.25)
layer_gain = (final[right] - final[left]) / before
expected_gain = np.exp(0.25 * efoldings(sheet_high, bias))
# One percent covers first-order time stepping.
assert abs(layer_gain / expected_gain - 1) < 0.01

# Long nonlinear runs on both sides of the limit.
high_bias = 1.2e-4
cases = [("A", sheet_low, bias), ("B", sheet_near, bias),
         ("C", sheet_high, bias), ("D", sheet_high, high_bias)]
results = {}
for name, sheet, F0 in cases:
    start = F0 * (1 + 1e-3*np.sin(2*np.pi*x))
    _, log = simulate(sheet, F0, start, 40)
    results[name] = log[log[:, 0] > 30]
for name, sheet, F0 in cases:
    late = results[name][:, 1].max()
    if efoldings(sheet, F0) < G_crit:
        assert late < 1e-5
    else:
        assert late > 1e-2
domain = results["C"]
swing = np.ptp(domain[:, 2])
assert domain[:, 1].max() > 0.2 and swing > 0.05
position = domain[:, 3]
inside = ((position[:-1] > 0.1) & (position[:-1] < 0.9)
          & (position[1:] > 0.1) & (position[1:] < 0.9))
rates = np.diff(position)[inside] / np.diff(domain[:, 0])[inside]
domain_speed = np.median(rates) * velocity(bias)
assert 0.3 < domain_speed / velocity(bias) < 1.5

# Bias dependence of the critical sheet density.
peak = brentq(slope, 2e-5, 5e-5)
best = minimize_scalar(kroemer_sheet, bounds=(F_scale, 4*F_scale),
                       method="bounded", options={"xatol": 1e-11})
reference = 1e12 / TO_CM2
lower = brentq(lambda F: efoldings(reference, F)-G_crit, peak, bias)
upper = brentq(lambda F: efoldings(reference, F)-G_crit, bias, 3e-4)
assert G_crit*best.fun < reference < G_crit*kroemer_sheet(1.6e-4)

print(f"relative permittivity = {kappa:.1f}")
print(f"low-field mobility = {low_mobility:.2e} A^2/(eV ps)")
print(f"saturation velocity = {v_sat:.0f} A/ps")
print(f"force scale of velocity curve = {F_scale:.2e} eV/A")
print(f"layer length = {length:.2e} A")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV A")
print(f"4 pi e^2/(4 pi eps0 kappa) = {gauss:.3f} eV A")
print(f"force at velocity peak = {peak:.3e} eV/A")
print(f"peak velocity = {velocity(peak):.0f} A/ps")
print(f"rightmost root q = {root.real:.4f} +/- {root.imag:.4f} i")
print(f"critical e-foldings Gc = {G_crit:.4f}")
print(f"onset frequency / transit frequency = {root.imag/(2*np.pi):.4f}")
print("Bias table: F, v, |dv/dF|, nL at G=1, nL at G=Gc")
print("units: eV/A, A/ps, A^2/(eV ps), 1/A^2, 1/A^2")
for F in (5e-5, 8e-5, 1.2e-4, 1.6e-4):
    s = kroemer_sheet(F)
    print(f"{F:.2e} {velocity(F):.0f} {-slope(F):.3e} "
          f"{s:.3e} {G_crit*s:.3e}")
for F in (bias, 1.6e-4):
    s = kroemer_sheet(F) * TO_CM2
    print(f"F={F:.2e} eV/A: nL(G=1)={s:.2e}, "
          f"nL(Gc)={G_crit*s:.2e} 1/cm^2")
print(f"lowest nL at Gc = {G_crit*best.fun:.3e} 1/A^2")
print(f"force at lowest nL = {best.x:.3e} eV/A")
print(f"reference nL = {reference:.2e} 1/A^2 = "
      f"{reference*TO_CM2:.2e} 1/cm^2")
print(f"unstable at reference nL: {lower:.3e} to {upper:.3e} eV/A")
print("Runs: nL (1/A^2), n (1/A^3), F (eV/A), growth time (ps),")
print("transit time (ps), G, largest late relative field deviation")
for name, sheet, F0 in cases:
    transit = length / velocity(F0)
    G = efoldings(sheet, F0)
    print(f"{name}: {sheet:.2e} {sheet/length:.2e} {F0:.2e} "
          f"{transit/G:.1f} {transit:.1f} {G:.3f} "
          f"{results[name][:, 1].max():.2e}")
print(f"run C largest force = {domain[:, 4].max():.3e} eV/A")
print(f"run C current swing / (n v) = {swing:.3f}")
print(f"run C median domain speed = {domain_speed:.0f} A/ps")
print(f"charge-layer gain in 0.25 transit: solver = {layer_gain:.4f}")
print(f"charge-layer gain in 0.25 transit: formula = {expected_gain:.4f}")
print(f"run A static resistance factor = {static_factor:.4f}")
print(f"run A transit-frequency factor = {transit_factor:.4f}")
print(f"run A amplifier band / transit frequency = "
      f"{band[0]:.3f} to {band[1]:.3f}")
print(f"run A transit frequency = {velocity(bias)/length:.3e} 1/ps")
grid_diffusion = 0.5*velocity(bias)*length/cells*(1 - 0.2)
print(f"grid diffusion at F=5e-5 eV/A = {grid_diffusion:.2e} A^2/ps")
print("PASS")
```

Printed output:

```
relative permittivity = 12.9
low-field mobility = 8.00e+07 A^2/(eV ps)
saturation velocity = 1000 A/ps
force scale of velocity curve = 4.00e-05 eV/A
layer length = 5.00e+05 A
e^2/(4 pi eps0) = 14.3996 eV A
4 pi e^2/(4 pi eps0 kappa) = 14.027 eV A
force at velocity peak = 3.559e-05 eV/A
peak velocity = 2136 A/ps
rightmost root q = -2.0888 +/- 7.4615 i
critical e-foldings Gc = 2.0888
onset frequency / transit frequency = 1.1875
Bias table: F, v, |dv/dF|, nL at G=1, nL at G=Gc
units: eV/A, A/ps, A^2/(eV ps), 1/A^2, 1/A^2
5.00e-05 1872 2.623e+07 5.088e-06 1.063e-05
8.00e-05 1318 1.024e+07 9.171e-06 1.916e-05
1.20e-04 1105 2.478e+06 3.179e-05 6.641e-05
1.60e-04 1046 8.321e+05 8.961e-05 1.872e-04
F=5.00e-05 eV/A: nL(G=1)=5.09e+10, nL(Gc)=1.06e+11 1/cm^2
F=1.60e-04 eV/A: nL(G=1)=8.96e+11, nL(Gc)=1.87e+12 1/cm^2
lowest nL at Gc = 1.042e-05 1/A^2
force at lowest nL = 5.306e-05 eV/A
reference nL = 1.00e-04 1/A^2 = 1.00e+12 1/cm^2
unstable at reference nL: 3.638e-05 to 1.348e-04 eV/A
Runs: nL (1/A^2), n (1/A^3), F (eV/A), growth time (ps),
transit time (ps), G, largest late relative field deviation
A: 9.00e-06 1.80e-11 5.00e-05 151.0 267.1 1.769 1.08e-08
B: 1.30e-05 2.60e-11 5.00e-05 104.5 267.1 2.555 5.35e-01
C: 3.00e-05 6.00e-11 5.00e-05 45.3 267.1 5.897 3.07e+00
D: 3.00e-05 6.00e-11 1.20e-04 479.5 452.5 0.944 8.22e-15
run C largest force = 2.036e-04 eV/A
run C current swing / (n v) = 0.462
run C median domain speed = 1310 A/ps
charge-layer gain in 0.25 transit: solver = 4.3486
charge-layer gain in 0.25 transit: formula = 4.3675
run A static resistance factor = 0.9893
run A transit-frequency factor = -0.1389
run A amplifier band / transit frequency = 0.573 to 1.200
run A transit frequency = 3.743e-03 1/ps
grid diffusion at F=5e-5 eV/A = 1.87e+06 A^2/ps
PASS
```
